# Density of states and band filling in a two-dimensional Rashba gas: a program that tests the result

```python
"""
Two-dimensional Rashba band: H = hbar^2 k^2/(2m) + alpha (ky sx - kx sy).
Result under test, with energy E measured from the crossing at k = 0:
  density of states g = m/(pi hbar^2) * sqrt(E_R/(E + E_R)) for -E_R < E < 0,
  g = m/(pi hbar^2) for E > 0, and the zero-temperature Fermi level reaches
  the crossing at the density n_c = m^2 alpha^2/(pi hbar^4).
Symbols: m band mass (electron masses), alpha Rashba coupling (eV angstrom),
k_R = m alpha/hbar^2 ring radius, E_R = m alpha^2/(2 hbar^2) ring depth.
Energies are in eV and lengths in angstrom unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

HBAR2_ME = const.hbar**2 / const.m_e / const.e * 1e20   # eV angstrom^2
KB = const.k / const.e                                # eV/K
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom

mass, alpha = 0.3, 1.0
k_R = mass * alpha / HBAR2_ME
E_R = mass * alpha**2 / (2 * HBAR2_ME)
g_flat = mass / (np.pi * HBAR2_ME)
n_c = mass**2 * alpha**2 / (np.pi * HBAR2_ME**2)


def dos(energy):
    """Derived density of states for the example band."""
    if energy <= -E_R:
        return 0.0
    return g_flat * np.sqrt(E_R / (energy + E_R)) if energy < 0 else g_flat


def fermi_level(density):
    """Derived zero-temperature Fermi level."""
    ratio = density / n_c
    return E_R * (ratio**2 - 1) if ratio <= 1 else 2 * E_R * (ratio - 1)


def diagonalize_grid(m, a, k_max, points):
    """Eigenvalues of the spin matrix on a square midpoint grid."""
    dk = 2 * k_max / points
    axis = -k_max + dk * (np.arange(points) + 0.5)
    kx, ky = np.meshgrid(axis + 0.13 * dk, axis - 0.21 * dk, indexing="ij")
    sx = np.array([[0, 1], [1, 0]], dtype=complex)
    sy = np.array([[0, -1j], [1j, 0]])
    kinetic = HBAR2_ME * (kx**2 + ky**2) / (2 * m)
    h = kinetic[..., None, None] * np.eye(2)
    h = h + a * (ky[..., None, None] * sx - kx[..., None, None] * sy)
    return np.linalg.eigvalsh(h), np.hypot(kx, ky), dk**2 / (4 * np.pi**2)


# Dispersion from diagonalization against the two derived branches
levels, k_abs, weight = diagonalize_grid(mass, alpha, 3 * k_R, 1000)
parabola = HBAR2_ME * k_abs**2 / (2 * mass)
assert np.allclose(levels[..., 0], parabola - alpha * k_abs, atol=1e-11)
assert np.allclose(levels[..., 1], parabola + alpha * k_abs, atol=1e-11)
assert np.count_nonzero(levels[..., 1] < 0) == 0
assert abs(levels.min() + E_R) < 1e-4 * E_R

# Density of states from counted levels in energy windows
ordered = np.sort(levels.ravel())


def counted_dos(energy, width):
    edges = np.searchsorted(ordered, [energy - width / 2, energy + width / 2])
    return (edges[1] - edges[0]) * weight / width


heights = np.array([0.05, 0.1, 0.2, 0.4])   # (E + E_R)/E_R
counted = np.array([counted_dos((x - 1) * E_R, 0.3 * x * E_R) for x in heights])
derived = np.array([dos((x - 1) * E_R) for x in heights])
# window average and lattice counting noise together stay below two per cent
assert np.all(abs(counted / derived - 1) < 0.02)
exponent = np.polyfit(np.log(heights), np.log(counted), 1)[0]
assert abs(exponent + 0.5) < 0.02
flat_counted = counted_dos(0.5 * E_R, 0.1 * E_R)
assert abs(flat_counted / g_flat - 1) < 0.02

# Density at the crossing: counting, integral of the law, atomic units
n_counted = np.searchsorted(ordered, 0.0) * weight
assert abs(n_counted / n_c - 1) < 2e-3
n_integral = quad(dos, -E_R, 0, epsabs=1e-13)[0]
assert abs(n_integral / n_c - 1) < 1e-6
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]
n_atomic = (mass * alpha / (hartree * bohr))**2 / np.pi
assert abs(n_atomic / bohr**2 / n_c - 1) < 1e-7
for m_test, a_test in [(0.1, 2.0), (0.3, 0.5), (0.6, 1.0)]:
    test_levels, _, test_weight = diagonalize_grid(m_test, a_test, 0.2, 600)
    found = np.count_nonzero(test_levels < 0) * test_weight
    expected = m_test**2 * a_test**2 / (np.pi * HBAR2_ME**2)
    assert abs(found / expected - 1) < 5e-3   # lattice counting noise

# Fermi level from filling the ordered levels
fillings = [0.5, 1.0, 2.0]
for filling in fillings:
    filled = ordered[int(round(filling * n_c / weight))]
    assert abs(filled - fermi_level(filling * n_c)) < 5e-3 * E_R


# Thermal density: radial k integral and energy integral of the derived law
def density_k(mu, temperature):
    k = np.linspace(0, 0.6, 30001)
    kin = HBAR2_ME * k**2 / (2 * mass)
    kt = KB * temperature
    occ = expit((mu - kin + alpha * k) / kt) + expit((mu - kin - alpha * k) / kt)
    return trapezoid(k * occ, k) / (2 * np.pi)


def density_energy(mu, temperature):
    kt = KB * temperature
    # s = sqrt(E + E_R) removes the endpoint singularity
    below = quad(lambda s: 2 * np.sqrt(E_R) * expit((mu - s**2 + E_R) / kt),
                 0, np.sqrt(E_R))[0]
    return g_flat * (below + kt * np.logaddexp(0, mu / kt))


thermal = []
for temperature in (77.0, 300.0):
    for mu in (-0.5 * E_R, 0.0, E_R):
        ratio = density_k(mu, temperature) / density_energy(mu, temperature)
        assert abs(ratio - 1) < 1e-5
    mu_c = brentq(lambda u: density_energy(u, temperature) - n_c, -0.3, 0.3)
    thermal.append((temperature, density_energy(0, temperature), mu_c))


# Anisotropic mass: area of k space below an energy E <= 0
def density_anisotropic(energy, m_x, m_y):
    angle = (np.arange(200000) + 0.5) * 2 * np.pi / 200000
    w = HBAR2_ME * (np.cos(angle)**2 / m_x + np.sin(angle)**2 / m_y)
    disc = alpha**2 + 2 * w * energy
    root = np.sqrt(np.maximum(disc, 0))
    area = 0.5 * (((alpha + root) / w)**2 - ((alpha - root) / w)**2)
    return np.mean(np.where(disc > 0, area, 0)) / (2 * np.pi)


m_y = 1.1 * mass
bottom_y = alpha**2 * m_y / (2 * HBAR2_ME)
ring_spread = bottom_y - E_R
step = 0.01 * ring_spread


def filling_exponent(m_second, depth):
    low = density_anisotropic(-depth + step, mass, m_second)
    high = density_anisotropic(-depth + 2 * step, mass, m_second)
    return np.log(high / low) / np.log(2)


slope_iso = filling_exponent(mass, E_R)
slope_aniso = filling_exponent(m_y, bottom_y)
assert abs(slope_iso - 0.5) < 0.01
assert abs(slope_aniso - 1.0) < 0.03
n_aniso = density_anisotropic(0.0, mass, m_y)

# Two-band nonparabolic estimate with alpha held fixed
gap = 1.0


def nonparabolic_lower(k):
    kin = HBAR2_ME * k**2 / (2 * mass)
    return gap / 2 * (np.sqrt(1 + 4 * kin / gap) - 1) - alpha * k


k_nonpar = brentq(nonparabolic_lower, k_R, 10 * k_R)
n_nonpar = k_nonpar**2 / (4 * np.pi)

# Lorentzian lifetime broadening estimated from a mobility
mobility_cm2 = 500.0
lifetime = mass * const.m_e * mobility_cm2 * 1e-4 / const.e
half_width = const.hbar / (2 * lifetime) / const.e
s_grid = np.linspace(0, np.sqrt(E_R), 4001)


def broadened_ratio(energy):
    line = half_width / np.pi / ((energy + E_R - s_grid**2)**2 + half_width**2)
    below = trapezoid(2 * np.sqrt(E_R) * line, s_grid)
    return below + 0.5 + np.arctan(energy / half_width) / np.pi


energies = np.linspace(-1.5 * E_R, 0.5 * E_R, 801)
broad = np.array([broadened_ratio(e) for e in energies])
peak_index = int(np.argmax(broad))

# Coulomb energy at the mean spacing, and hard-wall subband separation
dielectric, well_width = 10.0, 50.0
spacing = 1 / np.sqrt(np.pi * n_c)
coulomb_energy = COULOMB / (dielectric * spacing)
r_s = spacing * mass / (dielectric * bohr)
subband_gap = 3 * np.pi**2 * HBAR2_ME / (2 * mass * well_width**2)

print(f"band mass = {mass:.2f} electron masses")
print(f"Rashba coupling alpha = {alpha:.2f} eV angstrom")
print(f"hbar^2/electron mass = {HBAR2_ME:.5f} eV angstrom^2")
print(f"ring radius k_R = {k_R:.5f} 1/angstrom")
print(f"ring depth E_R = {E_R:.5f} eV")
print(f"outer radius at crossing 2 k_R = {2*k_R:.5f} 1/angstrom")
print(f"flat density of states = {g_flat:.5f} 1/(eV angstrom^2)")
for x in (0.05, 0.25, 1.0):
    q = k_R * np.sqrt(x)
    print(f"(E+E_R)/E_R = {x:.2f}: E = {(x-1)*E_R:.5f} eV,"
          f" g = {dos((x-1)*E_R):.5f} 1/(eV angstrom^2)")
    print(f"  inner, outer radius = {k_R-q:.5f}, {k_R+q:.5f} 1/angstrom")
print(f"crossing density n_c = {n_c:.4e} 1/angstrom^2")
print(f"crossing density n_c converted = {n_c*1e16:.3e} 1/cm^2")
print(f"crossing density from counting = {n_counted:.4e} 1/angstrom^2")
print(f"counted exponent of density of states = {exponent:.3f}")
print(f"counted/derived g above crossing = {flat_counted/g_flat:.4f}")
for filling in fillings:
    print(f"Fermi level at n/n_c = {filling:.1f}:"
          f" {fermi_level(filling*n_c):.5f} eV")
for temperature, n_thermal, mu_c in thermal:
    print(f"T = {temperature:.0f} K: thermal energy = {KB*temperature:.5f} eV")
    print(f"  n/n_c with chemical potential at crossing = {n_thermal/n_c:.4f}")
    print(f"  chemical potential at n_c = {mu_c:.5f} eV")
print(f"anisotropic masses = {mass:.2f}, {m_y:.2f} electron masses")
print(f"energy spread along the ring = {ring_spread:.5f} eV")
print(f"filling exponent at bottom, isotropic = {slope_iso:.3f}")
print(f"filling exponent at bottom, anisotropic = {slope_aniso:.3f}")
print(f"anisotropic crossing density / n_c = {n_aniso/n_c:.4f}")
print(f"two-band gap assumed = {gap:.2f} eV")
print(f"nonparabolic crossing density / n_c = {n_nonpar/n_c:.4f}")
print(f"mobility assumed = {mobility_cm2:.0f} cm^2/Vs")
print(f"lifetime half-width = {half_width:.5f} eV")
print(f"broadened peak g / flat g = {broad[peak_index]:.3f}")
print(f"broadened peak position = {energies[peak_index]:.5f} eV")
print(f"dielectric constant assumed = {dielectric:.1f}")
print(f"mean spacing radius at n_c = {spacing:.2f} angstrom")
print(f"Coulomb energy at that radius = {coulomb_energy:.5f} eV")
print(f"interaction parameter r_s = {r_s:.3f}")
print(f"well width assumed = {well_width:.1f} angstrom")
print(f"separation to second subband = {subband_gap:.4f} eV")
print("all tests passed")
```

Running it gives:

```
band mass = 0.30 electron masses
Rashba coupling alpha = 1.00 eV angstrom
hbar^2/electron mass = 7.61996 eV angstrom^2
ring radius k_R = 0.03937 1/angstrom
ring depth E_R = 0.01969 eV
outer radius at crossing 2 k_R = 0.07874 1/angstrom
flat density of states = 0.01253 1/(eV angstrom^2)
(E+E_R)/E_R = 0.05: E = -0.01870 eV, g = 0.05604 1/(eV angstrom^2)
  inner, outer radius = 0.03057, 0.04817 1/angstrom
(E+E_R)/E_R = 0.25: E = -0.01476 eV, g = 0.02506 1/(eV angstrom^2)
  inner, outer radius = 0.01969, 0.05906 1/angstrom
(E+E_R)/E_R = 1.00: E = 0.00000 eV, g = 0.01253 1/(eV angstrom^2)
  inner, outer radius = 0.00000, 0.07874 1/angstrom
crossing density n_c = 4.9339e-04 1/angstrom^2
crossing density n_c converted = 4.934e+12 1/cm^2
crossing density from counting = 4.9339e-04 1/angstrom^2
counted exponent of density of states = -0.499
counted/derived g above crossing = 1.0008
Fermi level at n/n_c = 0.5: -0.01476 eV
Fermi level at n/n_c = 1.0: 0.00000 eV
Fermi level at n/n_c = 2.0: 0.03937 eV
T = 77 K: thermal energy = 0.00664 eV
  n/n_c with chemical potential at crossing = 0.9635
  chemical potential at n_c = 0.00123 eV
T = 300 K: thermal energy = 0.02585 eV
  n/n_c with chemical potential at crossing = 1.0780
  chemical potential at n_c = -0.00365 eV
anisotropic masses = 0.30, 0.33 electron masses
energy spread along the ring = 0.00197 eV
filling exponent at bottom, isotropic = 0.500
filling exponent at bottom, anisotropic = 1.002
anisotropic crossing density / n_c = 1.1012
two-band gap assumed = 1.00 eV
nonparabolic crossing density / n_c = 1.1782
mobility assumed = 500 cm^2/Vs
lifetime half-width = 0.00386 eV
broadened peak g / flat g = 1.842
broadened peak position = -0.01747 eV
dielectric constant assumed = 10.0
mean spacing radius at n_c = 25.40 angstrom
Coulomb energy at that radius = 0.05669 eV
interaction parameter r_s = 1.440
well width assumed = 50.0 angstrom
separation to second subband = 0.1504 eV
all tests passed
```
